**Local Phillips–Kleinman potential for an electron on H2+: exact level, unconserved norm**

The program builds the pseudo-orbital φ = ψ + aφ_c from the 2σg valence orbital ψ and the frozen 1σg core orbital φ_c of H2+, at a bond length of 2 bohr. It then divides the exchange and Phillips–Kleinman actions by φ to obtain a local potential V_loc. It asserts that V_loc, diagonalized on a finer grid, has φ as its ground state at the static-exchange energy ε, for the smoothest a and for twice that value. Further assertions cover the Laplacian form of V_loc, the nuclear cusp, the norm 1 + a², the charge inside a spheroid and the reduced outer amplitude. Core and valence energies are compared with a separate Gaussian-basis calculation, to within 1 millihartree. The output gives ε = −0.131126 hartree for both local potentials, with norms of 1.110 and 1.438. The response to an outer probe falls to 0.902 and 0.697 of the true one, close to 1/(1 + a²). The next σg level is too low by 1.8 and 9.7 millihartree, and the lowest σu level lies on the wrong side of ε.

## Numerical verification

```python
"""
Result under test: a nodeless pseudo-orbital phi = psi + a*core turns the
static-exchange plus Phillips-Kleinman operator into a local potential
    V_loc = V_nuc + J - (K phi)/phi + (e_val - e_core)*a*core/phi
whose ground state is phi with the exact energy e_val, while the norm of phi is
1 + a^2 instead of 1, so that the response to outer probes is wrong.

System: electron + H2+ (parallel spins), frozen core orbital 1 sigma_g.
core, e_core : orbital and energy of H2+;  psi, e_val : 2 sigma_g valence state
J, K         : Coulomb and exchange operators of the core electron
xi, eta      : prolate spheroidal coordinates, (r1+r2)/R and (r1-r2)/R
Hartree atomic units throughout.
"""
import numpy as np
from numpy.polynomial import legendre as leg
from scipy.linalg import eigh
from scipy.special import hyp2f1
from scipy.constants import physical_constants
from pyscf import gto, scf

R = 2.0                      # bond length
MAP_A, MAP_B = 4.5, 1.15     # xi = 1 + A(1+t)/(B-t), -1 < t < 1
XI_MAX = 1 + 2 * MAP_A / (MAP_B - 1)
XI_CORE = 15.0               # beyond this the core orbital is rounding noise
HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def coefficients(n):
    """Matrix from values at n Gauss nodes to Legendre coefficients."""
    t, w = leg.leggauss(n)
    k = np.arange(n)
    return ((2 * k + 1) / 2)[:, None] * leg.legvander(t, n - 1).T * w


def lagrange(points, n):
    """Interpolation matrix from n Gauss nodes to the given points."""
    return leg.legvander(np.atleast_1d(points), n - 1) @ coefficients(n)


def derivative(n):
    t, _ = leg.leggauss(n)
    return leg.legval(t, leg.legder(np.eye(n))).T @ coefficients(n)


def t_of_xi(xi):
    return ((xi - 1) * MAP_B - MAP_A) / (xi - 1 + MAP_A)


class Grid:
    """Spectral grid; vectors u = f*sqrt(volume) are orthonormal."""

    def __init__(self, nt, nh):
        self.nt, self.nh = nt, nh
        self.t, wt = leg.leggauss(nt)
        self.h, wh = leg.leggauss(nh)
        x = 1 + MAP_A * (1 + self.t) / (MAP_B - self.t)
        dx = MAP_A * (MAP_B + 1) / (MAP_B - self.t) ** 2
        self.wx = wt * dx
        dt, dh = derivative(nt), derivative(nh)
        self.kx = dt.T @ np.diag(wt * (x**2 - 1) / dx) @ dt
        kh = dh.T @ np.diag(wh * (1 - self.h**2)) @ dh
        self.xi = np.repeat(x, nh)
        self.eta = np.tile(self.h, nt)
        self.vol = (np.pi * R**3 / 4 * (self.xi**2 - self.eta**2)
                    * np.outer(self.wx, wh).ravel())
        root = np.sqrt(self.vol)
        self.kin = (np.pi * R / 2) * (np.kron(self.kx, np.diag(wh))
                                      + np.kron(np.diag(self.wx), kh))
        self.kin /= np.outer(root, root)
        self.nuc = -4 * self.xi / (R * (self.xi**2 - self.eta**2))
        half = np.eye(nh)[:, :nh // 2]
        self.even = np.kron(np.eye(nt), (half + half[::-1]) / np.sqrt(2))
        self.odd = np.kron(np.eye(nt), (half - half[::-1]) / np.sqrt(2))

    def coulomb(self):
        """Matrix from point charges to potential, by the Poisson equation."""
        edge = lagrange(1.0, self.nt)[0]
        pl = leg.legvander(self.h, self.nh - 1)

        def f(l):
            return hyp2f1((l + 1) / 2, (l + 2) / 2, l + 1.5, XI_MAX**-2)
        out = np.zeros((self.nt * self.nh,) * 2)
        for l in range(self.nh):
            ratio = (l + 1) / ((l + 1.5) * 2 * XI_MAX) * f(l + 1) / f(l)
            op = (self.kx + l * (l + 1) * np.diag(self.wx)
                  + (l + 1) * (XI_MAX - ratio) * np.outer(edge, edge))
            inv = np.linalg.inv(op)
            inv = (inv + inv.T) / 2
            out += (2 * l + 1) * 2 / R * np.kron(inv, np.outer(pl[:, l], pl[:, l]))
        return out


def levels(ham, sector):
    e, v = eigh(sector.T @ ham @ sector)
    return e, sector @ v


# ---- core orbital, static-exchange operator and valence orbital -----------
g = Grid(48, 16)
root = np.sqrt(g.vol)
h_core = g.kin + np.diag(g.nuc)
e_h2p, vec = levels(h_core, g.even)
e_core, u_core = e_h2p[0], vec[:, 0]
u_core = u_core * np.sign(u_core[np.argmax(abs(u_core))])
green = g.coulomb()
coul = green @ u_core**2
ham = h_core + np.diag(coul) - u_core[:, None] * green * u_core[None, :]
e_true, vec = levels(ham, g.even)
e_val, u_val = e_true[1], vec[:, 1]
u_val = u_val * np.sign(u_val[np.argmin(abs(g.xi - 8))])
e_true_u = levels(ham, g.odd)[0][0]
assert abs(e_true[0] - e_core) < 1e-7      # core is an eigenstate of ham
core, psi = u_core / root, u_val / root

# ---- independent Gaussian-basis calculation of the same energies ----------
basis = [[0, [0.012 * 2.5**k, 1.0]] for k in range(11)]
basis += [[1, [0.03 * 2.5**k, 1.0]] for k in range(6)]
basis += [[2, [0.2 * 4.0**k, 1.0]] for k in range(2)]
mol = gto.M(atom=[["H", (0, 0, -R / 2)], ["H", (0, 0, R / 2)]], unit="Bohr",
            basis={"H": basis}, charge=1, spin=1, symmetry=True, verbose=0)
orb = mol.symm_orb[list(mol.irrep_id).index(0)]
s_val, s_vec = eigh(orb.T @ mol.intor("int1e_ovlp") @ orb)
keep = s_val > 1e-7
ortho = orb @ (s_vec[:, keep] / np.sqrt(s_val[keep]))
h_gto = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
e_gto, c_gto = eigh(ortho.T @ h_gto @ ortho)
c0 = ortho @ c_gto[:, 0]
j_gto, k_gto = scf.hf.get_jk(mol, np.outer(c0, c0))
e_gto_val = eigh(ortho.T @ (h_gto + j_gto - k_gto) @ ortho)[0][1]
assert abs(e_gto[0] - e_core) < 1e-3
assert abs(e_gto_val - e_val) < 1e-3

# ---- smoothest pseudo-orbital ----------------------------------------------
pair = np.column_stack([u_val, u_core])
t_pair = pair.T @ g.kin @ pair
t_min, mix = np.linalg.eigh(t_pair)
a_smooth = mix[1, 0] / mix[0, 0]
inner = g.xi < 10
a_min = np.max(-psi[inner] / core[inner])
assert a_smooth > a_min > 0

# Phillips-Kleinman operator makes core and valence levels degenerate
e_pk = levels(ham + (e_val - e_core) * np.outer(u_core, u_core), g.even)[0]
assert np.max(abs(e_pk[:2] - e_val)) < 1e-7


def value(field, rho, z):
    """Interpolate a grid function at cylindrical coordinates rho, z."""
    r1, r2 = np.hypot(rho, z + R / 2), np.hypot(rho, z - R / 2)
    row = lagrange(t_of_xi((r1 + r2) / R), g.nt)
    col = lagrange((r1 - r2) / R, g.nh)
    return (row @ field.reshape(g.nt, g.nh) @ col.T).item()


fine = Grid(56, 20)
to_t, to_h = lagrange(fine.t, g.nt), lagrange(fine.h, g.nh)


def refine(field):
    return (to_t @ field.reshape(g.nt, g.nh) @ to_h.T).ravel()


probe = np.exp(-((fine.xi - 10) / 2) ** 2)
probe_g = np.exp(-((g.xi - 10) / 2) ** 2)
STEP = 2e-4
shift_true = (levels(ham + STEP * np.diag(probe_g), g.even)[0][1]
              - levels(ham - STEP * np.diag(probe_g), g.even)[0][1]) / (2 * STEP)


def study(a):
    """Build the local potential for mixing a and diagonalize on a finer grid."""
    phi = psi + a * core
    exch = green @ (core * phi * g.vol)           # potential of core*phi
    phi_f, core_f = refine(phi), refine(core)
    assert np.all(phi_f[fine.xi < 40] > 0)        # no node
    near = fine.xi < XI_CORE
    v = fine.nuc + refine(coul)
    v[near] += ((-core_f * refine(exch) + (e_val - e_core) * a * core_f)[near]
                / phi_f[near])
    h_loc = fine.kin + np.diag(v)
    e_g, vec_g = levels(h_loc, fine.even)
    e_u = levels(h_loc, fine.odd)[0]
    norm = np.sum(phi_f**2 * fine.vol)
    overlap = abs(vec_g[:, 0] @ (phi_f * np.sqrt(fine.vol))) / np.sqrt(norm)
    shift = (levels(h_loc + STEP * np.diag(probe), fine.even)[0][0]
             - levels(h_loc - STEP * np.diag(probe), fine.even)[0][0]) / (2 * STEP)
    assert abs(e_g[0] - e_val) < 1e-6             # exact for this state
    assert abs(overlap - 1) < 1e-6
    assert abs(norm - (1 + a * a)) < 1e-6         # norm is not conserved
    assert abs(shift / shift_true - 1 / (1 + a * a)) < 2e-3
    assert e_true_u < e_val < e_u[0]              # wrong order of symmetries
    assert abs(e_g[1] - e_true[2]) > 1e-5         # next level not reproduced
    return dict(phi=phi, exch=exch, e0=e_g[0], e1=e_g[1], eu=e_u[0],
                norm=norm, shift=shift)


smooth, double = study(a_smooth), study(2 * a_smooth)
phi = smooth["phi"]


def pieces(rho, z):
    """Nuclear, Coulomb, local exchange and local Phillips-Kleinman parts."""
    f, c = value(phi, rho, z), value(core, rho, z)
    nuc = -1 / np.hypot(rho, z + R / 2) - 1 / np.hypot(rho, z - R / 2)
    return np.array([nuc, value(coul, rho, z),
                     -c * value(smooth["exch"], rho, z) / f,
                     (e_val - e_core) * a_smooth * c / f])


def laplacian_form(rho, z, d=0.03):
    """e_val + (laplacian phi)/(2 phi) by Cartesian finite differences."""
    total = 0.0
    for axis in range(3):
        for k, w in zip((-2, -1, 0, 1, 2), (-1, 16, -30, 16, -1)):
            p = np.array([rho, 0.0, z])
            p[axis] += k * d
            total += w * value(phi, np.hypot(p[0], p[1]), p[2])
    return e_val + total / (12 * d * d) / (2 * value(phi, rho, z))


points = [(0.0, 0.0), (1.0, 0.0), (2.0, 0.0), (4.0, 0.0), (0.0, 3.0)]
table = []
for rho, z in points:
    part, lap = pieces(rho, z), laplacian_form(rho, z)
    assert abs(part.sum() - lap) < 1e-4
    table.append((rho, z, part, lap))

# cusp at a nucleus: the -1/r singularity survives localization
s = 1e-3
at_nuc = value(phi, 0, R / 2)
cusp = (value(phi, 0, R / 2 + s) + value(phi, 0, R / 2 - s) - 2 * at_nuc) / (2 * s * at_nuc)
assert abs(cusp + 1) < 2e-2

# charge inside the spheroid xi < 8
XI_IN = 8.0
tq, wq = leg.leggauss(40)
xq, wq = 1 + (XI_IN - 1) * (tq + 1) / 2, wq * (XI_IN - 1) / 2
hq, vq = leg.leggauss(20)
jac = np.pi * R**3 / 4 * (xq[:, None]**2 - hq[None, :]**2) * np.outer(wq, vq)
row, col = lagrange(t_of_xi(xq), g.nt), lagrange(hq, g.nh)


def inside(field):
    return np.sum((row @ field.reshape(g.nt, g.nh) @ col.T) ** 2 * jac)


q_psi, q_phi = inside(psi), inside(phi)
assert abs(q_phi - q_psi - a_smooth**2) < 1e-3
amp = value(phi, 10.0, 0) / np.sqrt(smooth["norm"]) / value(psi, 10.0, 0)
assert abs(amp - 1 / np.sqrt(1 + a_smooth**2)) < 1e-3

# ---- numbers ----------------------------------------------------------------
print(f"bond length: {R:.1f} bohr")
print(f"core energy e_core (1 sigma_g of H2+): {e_core:.6f} hartree")
print(f"valence energy e_val (2 sigma_g): {e_val:.6f} hartree = {e_val*HARTREE_EV:.4f} eV")
print(f"Gaussian-basis check, core: {e_gto[0]:.6f} hartree")
print(f"Gaussian-basis check, valence: {e_gto_val:.6f} hartree")
print(f"total energy, frozen-core triplet: {e_core+e_val+1/R:.6f} hartree")
print(f"PK strength e_val - e_core: {e_val-e_core:.6f} hartree")
print(f"kinetic energy of psi: {t_pair[0,0]:.5f} hartree")
print(f"kinetic energy of core: {t_pair[1,1]:.5f} hartree")
print(f"kinetic coupling psi-core: {t_pair[0,1]:.5f} hartree")
print(f"kinetic energy of normalized phi: {t_min[0]:.5f} hartree")
print(f"smoothest mixing a: {a_smooth:.5f}")
print(f"largest -psi/core at the grid points: {a_min:.5f}")
print(f"psi at bond midpoint: {value(psi,0,0):.5f} bohr^-3/2")
print(f"core at bond midpoint: {value(core,0,0):.5f} bohr^-3/2")
print(f"phi at bond midpoint: {value(phi,0,0):.5f} bohr^-3/2")
print(f"psi at nucleus: {value(psi,0,R/2):.5f} bohr^-3/2")
print(f"phi at nucleus: {at_nuc:.5f} bohr^-3/2")
print(f"cusp of phi at nucleus: {cusp:.3f} bohr^-1")
print("local potential (hartree) at (rho, z) in bohr:")
print(" rho  z  nuclear  Coulomb  exchange  PK  sum  Laplacian form")
for rho, z, p, lap in table:
    print(f" {rho:.1f} {z:.1f} " + " ".join(f"{q:.5f}" for q in p)
          + f" {p.sum():.5f} {lap:.5f}")
print(f"charge of psi inside xi<{XI_IN:.0f}: {q_psi:.5f}")
print(f"charge of phi inside xi<{XI_IN:.0f}: {q_phi:.5f}")
print(f"difference of the two charges: {q_phi-q_psi:.5f}")
print(f"a squared: {a_smooth**2:.5f}")
print(f"normalized phi / psi at rho=10 bohr, z=0: {amp:.5f}")
print(f"true 3 sigma_g level: {e_true[2]:.6f} hartree")
print(f"true 1 sigma_u level: {e_true_u:.6f} hartree")
print(f"true level shift per unit outer probe: {shift_true:.5f}")
for name, a, r in (("smoothest a", a_smooth, smooth), ("doubled a", 2 * a_smooth, double)):
    print(f"{name}: a = {a:.5f}, norm of phi = {r['norm']:.5f}")
    print(f"  local ground level: {r['e0']:.6f} hartree")
    print(f"  local next sigma_g level: {r['e1']:.6f} hartree")
    print(f"  its error: {1000*(r['e1']-e_true[2]):.3f} millihartree")
    print(f"  local lowest sigma_u level: {r['eu']:.6f} hartree")
    print(f"  shift per unit outer probe: {r['shift']:.5f}")
    print(f"  shift ratio local/true: {r['shift']/shift_true:.5f}")
    print(f"  1/(1+a^2): {1/(1+a*a):.5f}")
print("success")
```

Running it gives:

```
bond length: 2.0 bohr
core energy e_core (1 sigma_g of H2+): -1.102634 hartree
valence energy e_val (2 sigma_g): -0.131126 hartree = -3.5681 eV
Gaussian-basis check, core: -1.102586 hartree
Gaussian-basis check, valence: -0.131114 hartree
total energy, frozen-core triplet: -0.733760 hartree
PK strength e_val - e_core: 0.971509 hartree
kinetic energy of psi: 0.09673 hartree
kinetic energy of core: 0.60206 hartree
kinetic coupling psi-core: -0.18783 hartree
kinetic energy of normalized phi: 0.03456 hartree
smoothest mixing a: 0.33098
largest -psi/core at the grid points: 0.24768
psi at bond midpoint: -0.07814 bohr^-3/2
core at bond midpoint: 0.31469 bohr^-3/2
phi at bond midpoint: 0.02602 bohr^-3/2
psi at nucleus: -0.09553 bohr^-3/2
phi at nucleus: 0.05602 bohr^-3/2
cusp of phi at nucleus: -0.999 bohr^-1
local potential (hartree) at (rho, z) in bohr:
 rho  z  nuclear  Coulomb  exchange  PK  sum  Laplacian form
 0.0 0.0 -2.00000 0.92849 -2.30910 3.88957 0.50896 0.50896
 1.0 0.0 -1.41421 0.71833 -1.23428 2.34563 0.41546 0.41546
 2.0 0.0 -0.89443 0.46527 -0.27306 0.66178 -0.04044 -0.04044
 4.0 0.0 -0.48507 0.24642 -0.01152 0.04625 -0.20393 -0.20393
 0.0 3.0 -0.75000 0.35037 -0.08966 0.25882 -0.23047 -0.23047
charge of psi inside xi<8: 0.83971
charge of phi inside xi<8: 0.94919
difference of the two charges: 0.10948
a squared: 0.10955
normalized phi / psi at rho=10 bohr, z=0: 0.94941
true 3 sigma_g level: -0.057112 hartree
true 1 sigma_u level: -0.280894 hartree
true level shift per unit outer probe: 0.14081
smoothest a: a = 0.33098, norm of phi = 1.10955
  local ground level: -0.131126 hartree
  local next sigma_g level: -0.058899 hartree
  its error: -1.787 millihartree
  local lowest sigma_u level: -0.093286 hartree
  shift per unit outer probe: 0.12706
  shift ratio local/true: 0.90233
  1/(1+a^2): 0.90127
doubled a: a = 0.66197, norm of phi = 1.43820
  local ground level: -0.131126 hartree
  local next sigma_g level: -0.066836 hartree
  its error: -9.724 millihartree
  local lowest sigma_u level: -0.085799 hartree
  shift per unit outer probe: 0.09814
  shift ratio local/true: 0.69696
  1/(1+a^2): 0.69531
success
```
